# Time reversal and paired transmission eigenvalues in spin-orbit coupled wires: a program that tests the result

```python
# Result under test: for spin-half electrons with time reversal Theta = i sigma_y K,
# the scattering matrix S is antisymmetric when each outgoing mode is the time
# reverse of an incoming mode. The reflection block r is then antisymmetric and the
# transmission eigenvalues T (of t^dagger t) come in equal pairs if the lead has an
# even number of incoming modes. S is obtained by wave matching on a lattice wire.
# Energies in eV, lengths in nm, magnetic field in tesla.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigvals

rng = np.random.default_rng(7)
WIDTH, LENGTH = 3, 12
SPACING, HOP, SO_MAX, DISORDER, FERMI = 0.3, 1.0, 0.4, 1.5, -1.1
I2 = np.eye(2)
SIGMA = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
ISY = np.array([[0.0, 1.0], [-1.0, 0.0]])
MU_B = const.physical_constants["Bohr magneton in eV/T"][0]
FLUX_QUANTUM = const.h / const.e * 1e18          # T nm^2
G0 = const.e**2 / const.h                        # siemens


def draw_sample():
    onsite = DISORDER * (rng.random((LENGTH, WIDTH, WIDTH)) - 0.5)
    vectors = 2 * rng.random((LENGTH, WIDTH, WIDTH, 3, 3)) - 1
    return onsite, vectors


def wire(sample, so=SO_MAX, exchange=0.0, field=0.0):
    """Wire Hamiltonian; field lies along the wire, exchange along z."""
    onsite, vectors = sample
    shape = (LENGTH, WIDTH, WIDTH)
    ham = np.zeros((2 * onsite.size, 2 * onsite.size), complex)
    for site in np.ndindex(shape):
        i = 2 * np.ravel_multi_index(site, shape)
        ham[i:i+2, i:i+2] = (onsite[site] * I2 + exchange * SIGMA[2]
                             + MU_B * field * SIGMA[0])
        for d in range(3):
            other = list(site)
            other[d] += 1
            if other[d] >= shape[d]:
                continue
            j = 2 * np.ravel_multi_index(tuple(other), shape)
            spin_part = np.tensordot(vectors[site][d], SIGMA, axes=1)
            block = -(HOP * I2 + 1j * so * spin_part)
            if d == 1:                            # Peierls phase, A_y = -B z
                block = block * np.exp(2j * np.pi * field * SPACING**2
                                       * site[2] / FLUX_QUANTUM)
            ham[j:j+2, i:i+2] = block
            ham[i:i+2, j:j+2] = block.conj().T
    return ham


chain = -HOP * (np.eye(WIDTH, k=1) + np.eye(WIDTH, k=-1))
level, chi = np.linalg.eigh(np.kron(chain, np.eye(WIDTH))
                            + np.kron(np.eye(WIDTH), chain))


def scatter(ham, energy=FERMI):
    """S in the spin basis, by matching to clean lead waves on both sides."""
    c = (level - energy) / (2 * HOP)              # cos k of each transverse mode
    root = np.sqrt(np.abs(c**2 - 1))
    factor = np.where(np.abs(c) < 1, c + 1j * root, c - np.sign(c) * root)
    modes = np.kron(chi, I2)
    factor = np.repeat(factor, 2)
    moving = np.repeat(np.abs(c) < 1, 2)
    speed = np.repeat(2 * HOP * root, 2)[moving]
    m, n = modes.shape[0], int(moving.sum())
    matrix = energy * np.eye(len(ham)) - ham
    lead_term = HOP * (modes * factor) @ modes.T
    matrix[:m, :m] += lead_term
    matrix[-m:, -m:] += lead_term
    fm, pm = factor[moving], modes[:, moving]
    source = np.zeros((len(ham), 2 * n), complex)
    drive = -HOP * pm * (1 - fm**2) / np.sqrt(speed)
    source[:m, :n] = drive
    source[-m:, n:] = drive
    psi = np.linalg.solve(matrix, source)
    weight = (np.sqrt(speed) * fm)[:, None]
    out = np.vstack([weight * (pm.T @ psi[:m]), weight * (pm.T @ psi[-m:])])
    return out - np.diag(np.tile(fm**2, 2))


def reversed_basis(s):
    """Re-express outgoing amplitudes in the time reverses of incoming modes."""
    return np.kron(np.eye(len(s) // 2), ISY.T) @ s


def trans(s):
    n = len(s) // 2
    return np.linalg.svd(s[n:, :n], compute_uv=False)**2


def split(values):
    v = np.sort(values)[::-1]
    return np.max(np.abs(v[0::2] - v[1::2]))


# Clean wire: every mode must pass
clean = (np.zeros((LENGTH, WIDTH, WIDTH)), np.zeros((LENGTH, WIDTH, WIDTH, 3, 3)))
assert np.allclose(trans(scatter(wire(clean))), 1, atol=1e-9)

# Example sample: symmetry of H, unitarity and antisymmetry of S
sample = draw_sample()
ham = wire(sample)
theta = np.kron(np.eye(len(ham) // 2), ISY)
assert np.allclose(theta @ ham.conj() @ theta.T, ham)
s_spin = scatter(ham)
s_rev = reversed_basis(s_spin)
n = len(s_spin) // 2
unitarity = np.max(np.abs(s_spin.conj().T @ s_spin - np.eye(2 * n)))
antisym = np.max(np.abs(s_rev + s_rev.T))
assert unitarity < 1e-9 and antisym < 1e-9
T = trans(s_spin)
r = s_rev[:n, :n]
assert np.linalg.norm(r) > 0.1 and split(T) < 1e-9
assert np.min(T[1:-1:2] - T[2::2]) > 1e-6         # different pairs are distinct

# Partner vector built from an eigenvector of r^dagger r
rho, vec = np.linalg.eigh(r.conj().T @ r)
x = vec[:, -1]
y = (r @ x).conj() / np.sqrt(rho[-1])
overlap = abs(np.vdot(x, y))
assert overlap < 1e-9 and abs(np.linalg.norm(y) - 1) < 1e-9
assert np.allclose(r.conj().T @ r @ y, rho[-1] * y, atol=1e-9)
assert np.allclose(np.sort(1 - rho), np.sort(T), atol=1e-9)

# Spin flips: forbidden in reflection to the same mode, otherwise allowed
r4 = s_spin[:n, :n].reshape(n // 2, 2, n // 2, 2)
t4 = s_spin[n:, :n].reshape(n // 2, 2, n // 2, 2)


def flip_share(a):
    flipped = np.sum(np.abs(a[:, 0, :, 1])**2 + np.abs(a[:, 1, :, 0])**2)
    return flipped / np.sum(np.abs(a)**2)


same_flip = max(max(abs(r4[q, 0, q, 1]), abs(r4[q, 1, q, 0])) for q in range(n // 2))
assert same_flip < 1e-9 and flip_share(r4) > 0.01 and flip_share(t4) > 0.01

# Spinless electrons (one spin block without spin-orbit coupling): no pairs
s0 = scatter(wire(sample, so=0.0))[0::2, 0::2]
assert np.allclose(s0, s0.T, atol=1e-9)
T_spinless = trans(s0)
assert np.min(-np.diff(T_spinless)) > 1e-6

# Magnetic field and exchange
s_b = scatter(wire(sample, field=1.0))
s_minus = scatter(wire(sample, field=-1.0))
assert np.allclose(reversed_basis(s_b), -reversed_basis(s_minus).T, atol=1e-9)
split_1T = split(trans(s_b))
split_2T = split(trans(scatter(wire(sample, field=2.0))))
assert split_1T > 1e-8 and abs(split_2T / split_1T - 2) < 0.1
EXCHANGE = 0.5
T_exchange = trans(scatter(wire(sample, exchange=EXCHANGE)))
assert split(T_exchange) > 1e-3

# Thermal smearing, and pairing at every energy in the thermal window
kT = const.k * 300 / const.e
grid = np.linspace(-8, 8, 33)
thermal_weight = 1 / np.cosh(grid / 2)**2
thermal_weight /= thermal_weight.sum()
T_energy = [trans(scatter(ham, FERMI + kT * g)) for g in grid]
worst_thermal = max(split(v) for v in T_energy)
assert worst_thermal < 1e-9
g_thermal = float(np.dot(thermal_weight, [v.sum() for v in T_energy]))

# Other disorder samples
T_many = [trans(scatter(wire(draw_sample()))) for _ in range(40)]
worst_many = max(split(v) for v in T_many)
assert worst_many < 1e-9
g_many = np.array([v.sum() for v in T_many])


# General lattice leads that have spin-orbit coupling themselves
def random_block(size, symmetric, hermitian):
    a = rng.normal(size=(size, size)) + 1j * rng.normal(size=(size, size))
    if symmetric:
        u = np.kron(np.eye(size // 2), ISY)
        a = (a + u @ a.conj() @ u.T) / 2
    return (a + a.conj().T) / 2 if hermitian else a


def count_modes(energy, h0, h1):
    """Right-movers: half the Bloch factors lying on the unit circle."""
    one, zero = np.eye(len(h0)), np.zeros_like(h0)
    left = np.block([[zero, one], [-h1.conj().T, energy * one - h0]])
    right = np.block([[one, zero], [zero, h1]])
    return int(np.sum(np.abs(np.abs(eigvals(left, right)) - 1) < 1e-7)) // 2


def surface_green(energy, h0, outward):
    z = (energy + 1e-6j) * np.eye(len(h0))
    a, b = outward.copy(), outward.conj().T.copy()
    bulk, surface = h0.copy(), h0.copy()
    for _ in range(40):
        g = np.linalg.inv(z - bulk)
        surface = surface + a @ g @ b
        bulk = bulk + a @ g @ b + b @ g @ a
        a, b = a @ g @ a, b @ g @ b
    return np.linalg.inv(z - surface)


def green_trans(energy, h0, h1, kicks):
    size, slices = len(h0), len(kicks)
    h1d = h1.conj().T
    sig_l = h1d @ surface_green(energy, h0, h1d) @ h1
    sig_r = h1 @ surface_green(energy, h0, h1) @ h1d
    m = energy * np.eye(size * slices, dtype=complex)
    for q in range(slices):
        p = slice(q * size, (q + 1) * size)
        m[p, p] -= h0 + kicks[q]
        if q + 1 < slices:
            f = slice((q + 1) * size, (q + 2) * size)
            m[p, f] -= h1
            m[f, p] -= h1d
    m[:size, :size] -= sig_l
    m[-size:, -size:] -= sig_r
    green = np.linalg.inv(m)[-size:, :size]
    roots = []
    for sig in (sig_l, sig_r):
        w, v = np.linalg.eigh(1j * (sig - sig.conj().T))
        roots.append((v * np.sqrt(np.clip(w, 0, None))) @ v.conj().T)
    return np.linalg.svd(roots[1] @ green @ roots[0], compute_uv=False)**2


energies = np.linspace(-4.03, 4.01, 41)
h0, h1 = random_block(6, True, True), random_block(6, True, False)
counts = [count_modes(e, h0, h1) for e in energies]
b0, b1 = random_block(6, False, True), random_block(6, False, False)
counts_broken = [count_modes(e, b0, b1) for e in energies]
assert max(counts) >= 2 and all(c % 2 == 0 for c in counts)
assert any(c % 2 == 1 for c in counts_broken)
e_lead = energies[int(np.argmax(counts))]
T_clean = green_trans(e_lead, h0, h1, [np.zeros((6, 6))] * 3)
assert abs(T_clean.sum() - max(counts)) < 1e-2    # small imaginary energy used
kicks = [0.3 * random_block(6, True, True) for _ in range(3)]
T_lead = green_trans(e_lead, h0, h1, kicks)
assert T_lead.sum() > 0.1 and split(T_lead) < 1e-5
kicks_broken = [0.3 * random_block(6, False, True) for _ in range(3)]
split_lead_broken = split(green_trans(e_lead, h0, h1, kicks_broken))
assert split_lead_broken > 1e-4


# Antisymmetric unitary matrices: odd mode number, and three leads
def random_antisymmetric(size):
    q, _ = np.linalg.qr(random_block(size, False, False))
    return q @ np.kron(np.eye(size // 2), ISY) @ q.T


T_odd = trans(random_antisymmetric(6))            # three modes in each lead
assert abs(T_odd[0] - 1) < 1e-9 and abs(T_odd[1] - T_odd[2]) < 1e-9
s3 = random_antisymmetric(12)                     # four modes in each of three leads
r3, t21 = s3[:4, :4], s3[4:8, :4]
split_total = split(1 - np.linalg.svd(r3, compute_uv=False)**2)
split_partial = split(np.linalg.svd(t21, compute_uv=False)**2)
assert split_total < 1e-9 and split_partial > 1e-4

PHONON_PATH = 15.0                                # nm, rough input
length_nm = LENGTH * SPACING
conductance = T.sum()
print(f"Site spacing: {SPACING} nm")
print(f"Wire width: {WIDTH * SPACING:.1f} nm; length: {length_nm:.1f} nm")
print(f"Hopping: {HOP} eV; Fermi energy from band centre: {FERMI} eV")
print(f"Largest spin-orbit hopping component: {SO_MAX} eV")
print(f"Full width of on-site disorder: {DISORDER} eV")
print(f"Incoming modes per lead, spin counted: {n}")
for q in range(n // 2):
    print(f"Transmission pair {q + 1}: {T[2*q]:.6f} {T[2*q+1]:.6f}")
print(f"Largest splitting within a pair: {split(T):.1e}")
print(f"Largest element of S + S^T: {antisym:.1e}")
print(f"Largest unitarity error: {unitarity:.1e}")
print(f"Overlap of partner vectors: {overlap:.1e}")
print(f"Sum of transmissions: {conductance:.4f}")
print(f"Conductance: {conductance * G0 * 1e6:.1f} microsiemens")
print(f"Resistance with contacts: {1e-3 / (conductance * G0):.3f} kilo-ohm")
print(f"Resistance of clean wire: {1e-3 / (n * G0):.3f} kilo-ohm")
print(f"Spin-flip share of transmission: {100 * flip_share(t4):.1f} %")
print(f"Spin-flip share of reflection: {100 * flip_share(r4):.1f} %")
print(f"Largest same-mode spin-flip reflection amplitude: {same_flip:.1e}")
print("Spinless transmissions:", " ".join(f"{v:.4f}" for v in T_spinless))
print(f"Thermal energy at 300 K: {kT * 1e3:.1f} meV")
print(f"Sum of transmissions averaged at 300 K: {g_thermal:.4f}")
print(f"Thermal change: {100 * (g_thermal / conductance - 1):.2f} %")
print(f"Largest pair splitting in thermal window: {worst_thermal:.1e}")
print(f"Zeeman energy (half splitting) at 1 T: {MU_B * 1e3:.4f} meV")
print(f"Largest pair splitting at 1 T: {split_1T:.2e}")
print(f"Largest pair splitting at 2 T: {split_2T:.2e}")
print(f"Exchange field (half splitting): {EXCHANGE} eV")
print("With exchange:", " ".join(f"{v:.3f}" for v in T_exchange))
print(f"Largest splitting with exchange: {split(T_exchange):.3f}")
print(f"Other samples: {len(g_many)}; mean sum {g_many.mean():.3f}")
print(f"Standard deviation between samples: {g_many.std(ddof=1):.3f}")
print(f"Largest pair splitting in these samples: {worst_many:.1e}")
print(f"Rough phonon mean free path: {PHONON_PATH} nm")
print(f"Wire length / phonon mean free path: {length_nm / PHONON_PATH:.2f}")
print("Mode counts, symmetric spin-orbit lead:", sorted(set(counts)))
print("Mode counts, lead without symmetry:", sorted(set(counts_broken)))
print(f"Pair splitting with spin-orbit leads: {split(T_lead):.1e}")
print(f"Same leads, symmetry broken in wire: {split_lead_broken:.3f}")
print("Three modes per lead:", " ".join(f"{v:.6f}" for v in T_odd))
print(f"Three leads, splitting of total transmission: {split_total:.1e}")
print(f"Three leads, splitting of partial transmission: {split_partial:.3f}")
print("all good")
```

Output:

```
Site spacing: 0.3 nm
Wire width: 0.9 nm; length: 3.6 nm
Hopping: 1.0 eV; Fermi energy from band centre: -1.1 eV
Largest spin-orbit hopping component: 0.4 eV
Full width of on-site disorder: 1.5 eV
Incoming modes per lead, spin counted: 12
Transmission pair 1: 0.978536 0.978536
Transmission pair 2: 0.780012 0.780012
Transmission pair 3: 0.355402 0.355402
Transmission pair 4: 0.167193 0.167193
Transmission pair 5: 0.065128 0.065128
Transmission pair 6: 0.008258 0.008258
Largest splitting within a pair: 1.6e-15
Largest element of S + S^T: 2.5e-15
Largest unitarity error: 2.0e-15
Overlap of partner vectors: 5.3e-16
Sum of transmissions: 4.7091
Conductance: 182.4 microsiemens
Resistance with contacts: 5.482 kilo-ohm
Resistance of clean wire: 2.151 kilo-ohm
Spin-flip share of transmission: 52.2 %
Spin-flip share of reflection: 58.5 %
Largest same-mode spin-flip reflection amplitude: 9.8e-16
Spinless transmissions: 0.8806 0.8491 0.6779 0.6292 0.4659 0.3008
Thermal energy at 300 K: 25.9 meV
Sum of transmissions averaged at 300 K: 4.6499
Thermal change: -1.26 %
Largest pair splitting in thermal window: 7.4e-15
Zeeman energy (half splitting) at 1 T: 0.0579 meV
Largest pair splitting at 1 T: 2.89e-04
Largest pair splitting at 2 T: 5.78e-04
Exchange field (half splitting): 0.5 eV
With exchange: 0.999 0.893 0.722 0.548 0.348 0.259 0.142 0.072 0.034 0.008 0.002 0.000
Largest splitting with exchange: 0.173
Other samples: 40; mean sum 4.116
Standard deviation between samples: 0.415
Largest pair splitting in these samples: 1.6e-14
Rough phonon mean free path: 15.0 nm
Wire length / phonon mean free path: 0.24
Mode counts, symmetric spin-orbit lead: [0, 2, 4]
Mode counts, lead without symmetry: [0, 1, 2, 3, 4]
Pair splitting with spin-orbit leads: 8.7e-14
Same leads, symmetry broken in wire: 0.312
Three modes per lead: 1.000000 0.779226 0.779226
Three leads, splitting of total transmission: 2.2e-16
Three leads, splitting of partial transmission: 0.340
all good
```
